# Appendix: Effective Hamiltonian for quasi-degenerate levels

## Conventions

Two electrons move in the field of a point nucleus of charge number $Z$ and infinite mass. Units have $\hbar=c=1$; $m$ is the electron mass, $\alpha$ the fine-structure constant and $\boldsymbol\alpha$ the vector of Dirac matrices. The zeroth-order orbitals are bound Dirac–Coulomb states with energies $\varepsilon$ that include the rest mass.

The model space is spanned by $d$ orthonormal two-electron eigenstates $u_i$ of the zeroth-order Hamiltonian $H_0$, with energies $E_i=\varepsilon_{i_1}+\varepsilon_{i_2}$. They are called quasi-degenerate when the differences $E_i-E_k$ are comparable with the interaction between the states. The perturbation is the exchange of photons between the electrons, and a superscript $(n)$ counts these photons. Self-energy and vacuum polarization are omitted.

In the Feynman gauge a photon of frequency $\omega$ gives the operator

$$I(\omega)=\alpha(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)\frac{e^{i|\omega|r_{12}}}{r_{12}}=\int_0^\infty dq\,f(q)\left[\frac1{\omega-q+i0}+\frac1{-\omega-q+i0}\right],\tag{1}$$

with $f(q)=-(\alpha/\pi)(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)\sin(qr_{12})/r_{12}$.

For contour integrals in the total energy the photon spectrum is made discrete, with no photon-containing state degenerate with a model state. The continuum limit is taken afterwards, in the first-order effective Hamiltonian, as a principal value. It replaces the exponential in (1) by $\cos\omega r_{12}$, so that $I(\omega)$ becomes Hermitian and even in $\omega$. The results are therefore level positions, without widths.

## Problem 1. A Hermitian matrix from the Green function

The two-time Green function has one common time for the incoming electrons and one for the outgoing electrons. Fourier transformed in the time difference and projected on the model space, it is a $d\times d$ matrix with the spectral form

$$g(E)=\sum_{n=1}^d\frac{\varphi_n\varphi_n^\dagger}{E-\mathcal E_n}+g_{\rm reg}(E).$$

The $\mathcal E_n$ are the perturbed levels that arise from the model space. The columns $\varphi_n$ are the projections of their amplitudes on that space and are taken to be linearly independent. Let the coupling be weak enough that a counterclockwise contour $C$, which may consist of several loops, encloses all $\mathcal E_n$ and $E_i$ and no singularity of $g_{\rm reg}$. Define

$$P=\frac1{2\pi i}\oint_C g(E)\,dE,\qquad K=\frac1{2\pi i}\oint_C E\,g(E)\,dE,\qquad H=P^{-1/2}KP^{-1/2}.\tag{2}$$

Show that $H$ is Hermitian and has the eigenvalues $\mathcal E_n$.

**Solution.** Collect the columns $\varphi_n$ in a matrix $\Phi$ and the levels in a diagonal matrix $\mathcal E$. The residue theorem gives

$$P=\Phi\Phi^\dagger,\qquad K=\Phi\,\mathcal E\,\Phi^\dagger.$$

Since $\Phi$ is invertible, $P$ is positive definite and has a positive Hermitian square root. The matrix $O=P^{-1/2}\Phi$ satisfies $OO^\dagger=P^{-1/2}PP^{-1/2}=1$ and is unitary. Hence $H=O\mathcal EO^\dagger$ is Hermitian, with eigenvalues $\mathcal E_n$ and orthonormal eigenvectors $P^{-1/2}\varphi_n$.

The similar matrix

$$KP^{-1}=\Phi\,\mathcal E\,\Phi^{-1}=P^{1/2}HP^{-1/2}\tag{3}$$

has the same eigenvalues. Its eigenvectors are the $\varphi_n$ themselves, which need not be orthogonal.

## Problem 2. First order for an energy-dependent interaction

Let

$$g^{(0)}_{ik}=\frac{\delta_{ik}}{E-E_i},\qquad g^{(1)}_{ik}=\frac{V_{ik}(E)}{(E-E_i)(E-E_k)},\tag{4}$$

with $V(E)$ analytic on and inside $C$. Find $H$ through first order.

**Solution.** In zeroth order $P^{(0)}=1$ and $K^{(0)}=H_0$. Inserting $P^{-1/2}=1-\tfrac12P^{(1)}+\dots$ in (2) gives

$$H^{(1)}_{ik}=K^{(1)}_{ik}-\tfrac12(E_i+E_k)P^{(1)}_{ik}.$$

For $E_i\ne E_k$ the two simple poles of (4) yield

$$P^{(1)}_{ik}=\frac{V_{ik}(E_i)-V_{ik}(E_k)}{E_i-E_k},\qquad K^{(1)}_{ik}=\frac{E_iV_{ik}(E_i)-E_kV_{ik}(E_k)}{E_i-E_k}.$$

In the numerator of $H^{(1)}_{ik}$ both $V_{ik}(E_i)$ and $V_{ik}(E_k)$ acquire the coefficient $\tfrac12(E_i-E_k)$. The denominator cancels, and

$$H^{(1)}_{ik}=\tfrac12\left[V_{ik}(E_i)+V_{ik}(E_k)\right].\tag{5}$$

For $E_i=E_k$ the pole is double. Then $P^{(1)}_{ik}=V'_{ik}(E_i)$ and $K^{(1)}_{ik}=V_{ik}(E_i)+E_iV'_{ik}(E_i)$, and (5) holds again. No difference of model-space energies remains in a denominator.

## Problem 3. One-photon exchange

For product states $|i_1i_2\rangle$ and $|k_1k_2\rangle$ of positive-energy orbitals the Feynman rules give

$$g^{(1)}_{ik}=\left(\frac i{2\pi}\right)^2\int\frac{dp\,dp'\,\langle i_1i_2|I(p'-p)|k_1k_2\rangle}{(p'-\varepsilon_{i_1}+i0)(E-p'-\varepsilon_{i_2}+i0)(p-\varepsilon_{k_1}+i0)(E-p-\varepsilon_{k_2}+i0)}.$$

Find $V(E)$ and evaluate (5).

**Solution.** Take the first term of (1), with the factor $1/(p'-p-q+i0)$. In the variable $p$ the lower half-plane contains the single pole $p=\varepsilon_{k_1}-i0$. Closing the path there gives

$$\frac1{(E-E_k)(p'-\varepsilon_{k_1}-q+i0)}.$$

In $p'$ the upper half-plane now contains the single pole $p'=E-\varepsilon_{i_2}+i0$. Closing the path there gives

$$\frac1{(E-E_i)(E-E_k)(E-\varepsilon_{i_2}-\varepsilon_{k_1}-q)}.$$

The second term of (1) gives the same expression with the two electrons interchanged. Comparison with (4) shows that

$$V_{ik}(E)=\int_0^\infty dq\,f_{ik}(q)\left[\frac1{E-\varepsilon_{i_2}-\varepsilon_{k_1}-q}+\frac1{E-\varepsilon_{i_1}-\varepsilon_{k_2}-q}\right],\tag{6}$$

where $f_{ik}=\langle i_1i_2|f|k_1k_2\rangle$. The poles of (6) are the energies of states with two electrons and one photon, which lie outside $C$. For real $E$ the matrix $V(E)$ is Hermitian.

Define the energy transfers $\Delta_1=\varepsilon_{i_1}-\varepsilon_{k_1}$ and $\Delta_2=\varepsilon_{i_2}-\varepsilon_{k_2}$. At $E=E_i$ and at $E=E_k$ the bracket in (6) equals, respectively,

$$\frac1{\Delta_1-q}+\frac1{\Delta_2-q}\qquad\text{and}\qquad\frac1{-\Delta_1-q}+\frac1{-\Delta_2-q}.$$

In the sum of the two, the terms with $\Delta_1$ rebuild $I(\Delta_1)$ according to (1), and those with $\Delta_2$ rebuild $I(\Delta_2)$. Therefore

$$\boxed{H^{(1)}_{ik}=\tfrac12\langle i_1i_2|\,I(\varepsilon_{i_1}-\varepsilon_{k_1})+I(\varepsilon_{i_2}-\varepsilon_{k_2})\,|k_1k_2\rangle.}\tag{7}$$

For antisymmetrized states one subtracts the same expression with $k_1$ and $k_2$ interchanged, in the ket and in the frequencies.

Interchanging $i$ and $k$ reverses the signs of both transfers. Since $I$ is even and Hermitian, (7) is a Hermitian matrix. Moreover $\Delta_1+\Delta_2=E_i-E_k$, so for degenerate states the two terms coincide and (7) reduces to the matrix element of $I(\Delta_1)$.

## Problem 4. The covariant evolution operator

Consider the ladder of successive interactions (6), with intermediate states $u_j$ in the model space. In the interaction picture the model-space block of the covariant evolution operator is

$$U_{ik}(t)=\delta_{ik}+\frac{e^{-i(E-E_i)t}}{E-E_i}\left[V_{ik}(E)+\sum_j\frac{V_{ij}(E)V_{jk}(E)}{E-E_j}+\dots\right],$$

where the initial energy $E$ tends to $E_k$ at the end. Its terms are singular when model-space energies coincide. The Green's operator $\mathcal G$ is defined by $U(t)=\mathcal G(t)U(0)$, where $\mathcal G$ acts on each intermediate state $u_j$ at that state's own energy $E_j$. The effective interaction is $W=i\,d\mathcal G/dt$ at $t=0$.

Keeping the photon spectrum discrete, find $W$ through second order, show that it stays finite at degeneracy, and relate $H_0+W$ to $H$.

**Solution.** Differentiating the definition gives $i\dot U(0)=WU(0)$, and $i\dot U_{ik}(0)$ is the square bracket above. In first order

$$W^{(1)}_{ik}=V_{ik}(E_k).\tag{8}$$

In second order $W^{(2)}=i\dot U^{(2)}(0)-W^{(1)}U^{(1)}(0)$. The subtracted term has the elements $\sum_jV_{ij}(E_j)V_{jk}(E)/(E-E_j)$, with the same denominators as the ladder term. The two combine to

$$W^{(2)}_{ik}=\sum_j\frac{\delta V_{ij}}{\delta E}\,V_{jk}(E_k),\qquad\frac{\delta V_{ij}}{\delta E}=\frac{V_{ij}(E_k)-V_{ij}(E_j)}{E_k-E_j}.\tag{9}$$

As long as the photon spectrum is kept discrete, $V$ is analytic at the model energies, and the difference ratio tends to $dV_{ij}/dE$ as $E_j\to E_k$; the term $j=k$ is this derivative. Under this condition the model-space term (9) is finite at degeneracy. It vanishes for an energy-independent interaction.

For the comparison put $\widetilde W=KP^{-1}-H_0$. The same ladder sums to $g=[E-H_0-V(E)]^{-1}$, whose poles obey $[H_0+V(\mathcal E_n)]\varphi_n=\mathcal E_n\varphi_n$. With (3) this means $\widetilde W\varphi_n=V(\mathcal E_n)\varphi_n$. By (6), $V(E)$ is a sum of terms $v/(E-z)$ with constant matrices $v$. Since the $\varphi_n$ form a basis of eigenvectors of $H_0+\widetilde W$,

$$\widetilde W=\sum v\,(H_0+\widetilde W-z)^{-1}.$$

Expand the inverse in $\widetilde W$. The leading term reproduces (8). The next term contains $-1/[(E_j-z)(E_k-z)]$, which is the difference ratio of $1/(E-z)$, and reproduces (9). Through second order in the ladder, therefore,

$$H_0+W=P^{1/2}HP^{-1/2}.$$

In first order this reads $W^{(1)}_{ik}=H^{(1)}_{ik}-\tfrac12(E_i-E_k)P^{(1)}_{ik}$. The last term is anti-Hermitian, so the average (7) is the Hermitian part of $W^{(1)}$.

## Problem 5. The $1s2p$ pair with $J=1$

Angular momentum and parity are conserved. Among the $1s2s$ and $1s2p$ states of given projection $M$, two have $J=1$ and odd parity:

$$u_-=(1s\,2p_{1/2})_1,\qquad u_+=(1s\,2p_{3/2})_1.$$

Take them as the model space and reduce (7) to radial integrals.

Label the orbitals $1s$, $2p_{1/2}$, $2p_{3/2}$ by $s,-,+$; their Dirac quantum numbers are $\kappa=-1,1,-2$. Write $\psi=r^{-1}(G\,\Omega_\kappa,\ iF\,\Omega_{-\kappa})$ with $\Omega_{-\kappa}=-\boldsymbol\sigma\cdot\mathbf n\,\Omega_\kappa$ and $\mathbf n=\mathbf r/r$. Use the expansion in Legendre polynomials and spherical Bessel functions

$$\frac{\cos\omega r_{12}}{r_{12}}=\sum_Lh_LP_L(\mathbf n_1\cdot\mathbf n_2),\qquad h_L=-(2L+1)\,\omega\,j_L(\omega r_<)\,y_L(\omega r_>),$$

and for two radial densities define $R_L[\rho,\rho']=\alpha\iint\rho(r_1)\,h_L\,\rho'(r_2)\,dr_1dr_2$.

**Solution.** The product rule for Pauli matrices gives the transition charge and current

$$r^2\psi_a^\dagger\psi_b=\rho_{ab}\,\Omega_a^\dagger\Omega_b,\qquad r^2\psi_a^\dagger\boldsymbol\alpha\psi_b=\Omega_a^\dagger\left(X_{ab}\,\mathbf n\times\boldsymbol\sigma-iY_{ab}\,\mathbf n\right)\Omega_b,$$

$$\rho_{ab}=G_aG_b+F_aF_b,\qquad X_{ab}=G_aF_b+F_aG_b,\qquad Y_{ab}=G_aF_b-F_aG_b.$$

*Recoupling.* The spin-angular functions of $u_\pm$ are orthogonal combinations of $^1P_1$ and $^3P_1$. For the $p$ electron the projector on $j=\tfrac12$ is $(1-\boldsymbol\sigma\cdot\mathbf l)/3$, and $\boldsymbol\sigma\cdot\mathbf l$ has zero mean in the singlet. With phases chosen to make them positive, the singlet amplitudes are $c_-=\sqrt{1/3}$ and $c_+=\sqrt{2/3}$. The spin-exchange operator $\Pi$ is $-1$ on the singlet and $+1$ on the triplet, so $\Pi_{ab}=\delta_{ab}-2c_ac_b$. From here on $a,b=\pm$.

*Direct term.* The $1s$ charge is spherical and selects $L=0$. The $1s$ current selects $L=1$ and gives $-\tfrac13R_1[X_{ss},X_{ab}]$ times the operator

$$\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2-(\boldsymbol\sigma_1\cdot\mathbf n)(\boldsymbol\sigma_2\cdot\mathbf n).$$

This operator is $-2$ on $^1P_1$. It is zero on $^3P_1$, whose spin function is a combination of the projections $\pm1$ along $\mathbf n$. The direct term is thus

$$M^{\rm d}_{ab}(\omega)=\delta_{ab}R_0[\rho_{ss},\rho_{aa}]+\tfrac23c_ac_b\,R_1[X_{ss},X_{ab}].\tag{10}$$

*Exchange term.* Write $\Omega_a=(4\pi)^{-1/2}(\mathbf n\cdot\boldsymbol\tau_a)\chi_a$, with a constant spinor $\chi_a$ of $2j+1$ components. Here $\boldsymbol\tau_-=-\boldsymbol\sigma$, and $\boldsymbol\tau_+$ is a vector of $2\times4$ matrices with $\boldsymbol\sigma\cdot\boldsymbol\tau_+=0$. This condition implies $\sigma_j\tau_{+k}=Q_{jk}-\tfrac i2\epsilon_{jkl}\tau_{+l}$, with $Q$ symmetric and traceless. Between the constant spinors,

$$4\pi r^2\psi_s^\dagger\psi_a=\rho_{sa}\,\mathbf n\cdot\boldsymbol\tau_a,$$

$$4\pi r^2\psi_s^\dagger\boldsymbol\alpha\psi_a=iA_a\boldsymbol\tau_a+iB_a\left[\mathbf n(\mathbf n\cdot\boldsymbol\tau_a)-\tfrac13\boldsymbol\tau_a\right]+\delta_{a+}X_{s+}\,\mathbf n\times(Q\mathbf n),$$

where

$$A_-=-G_sF_--\tfrac13F_sG_-,\quad B_-=2F_sG_-,\quad A_+=\tfrac23F_sG_+,\quad B_+=\tfrac12(F_sG_+-3G_sF_+).$$

The charge and the three current terms select $L=1,0,2,2$, and the cross term of the last two averages to zero. The angular averages with $P_L$ give $\tfrac19$, $1$ and $\tfrac2{45}$ times $\boldsymbol\tau_a^\dagger\cdot\boldsymbol\tau_b$ for the first three, and $\tfrac1{25}Q_{jk}^\dagger Q_{jk}$ for the last.

In the exchange element $\boldsymbol\tau_a^\dagger\cdot\boldsymbol\tau_b$ takes the value $3\Pi_{ab}$. Likewise $(\sigma_j\tau_{+k})^\dagger(\sigma_j\tau_{+k})$ takes the value $3(2-\Pi_{++})$, because $\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2\,\Pi=2-\Pi$. Subtracting $\tfrac12\boldsymbol\tau_+^\dagger\cdot\boldsymbol\tau_+$ leaves $6-\tfrac92\Pi_{++}=\tfrac{15}2$ for $Q_{jk}^\dagger Q_{jk}$. With the minus sign from antisymmetry included,

$$M^{\rm x}_{ab}(\omega)=-\tfrac13\Pi_{ab}\left(R_1[\rho_{sa},\rho_{sb}]-9R_0[A_a,A_b]-\tfrac25R_2[B_a,B_b]\right)+\tfrac3{10}\delta_{a+}\delta_{b+}R_2[X_{s+},X_{s+}].\tag{11}$$

*Frequencies.* The transfers are $0$ and $\varepsilon_a-\varepsilon_b$ in the direct term. In the exchange term they are $-\omega_b$ and $\omega_a$, with $\omega_a=\varepsilon_a-\varepsilon_s$. Equation (7) becomes

$$H^{(1)}_{ab}=\tfrac12\left[M^{\rm d}_{ab}(0)+M^{\rm d}_{ab}(\varepsilon_a-\varepsilon_b)\right]+\tfrac12\left[M^{\rm x}_{ab}(\omega_a)+M^{\rm x}_{ab}(\omega_b)\right].\tag{12}$$

## Problem 6. The radial integrals

Put $\zeta=\alpha Z<1$, $x=\zeta mr$, $\gamma=\sqrt{1-\zeta^2}$, $\gamma'=\sqrt{4-\zeta^2}$ and $N=\sqrt{2+2\gamma}$. The Dirac–Coulomb radial functions are

$$G=\mathcal N\sqrt{1+\varepsilon/m}\;S(x),\qquad F=-\mathcal N\sqrt{1-\varepsilon/m}\;T(x),$$

with $\mathcal N>0$ fixed by $\int(G^2+F^2)\,dx=1$ and with the following entries.

| Orbital | $\varepsilon/m$ | $S(x)$ | $T(x)$ |
|---|---|---|---|
| $s$ | $\gamma$ | $x^\gamma e^{-x}$ | $S(x)$ |
| $-$ | $N/2$ | $x^\gamma e^{-x/N}[x+\tfrac12N(N+1)(2-N)]$ | $x^\gamma e^{-x/N}[x-\tfrac12N^2(N+1)]$ |
| $+$ | $\gamma'/2$ | $x^{\gamma'}e^{-x/2}$ | $S(x)$ |

Reduce $R_L$ to single integrals, keeping the frequency dependence through $\omega^4$.

**Solution.** Every density in (10) and (11), taken per unit $x$, is a sum of terms $x^\mu e^{-\lambda x}$. Let $\xi=x_</x_>$ and $\bar\omega=\omega/(\zeta m)$. The power series of the Bessel functions give

$$h_L=\zeta m\,\frac{\xi^L}{x_>}\sum_nb_n(\xi)\,(\bar\omega x_>)^{2n},\qquad b_0=1,\qquad b_1=\frac12\left[\frac1{2L-1}-\frac{\xi^2}{2L+3}\right],$$

$$b_2=\frac18\left[\frac1{(2L-1)(2L-3)}-\frac{2\xi^2}{(2L-1)(2L+3)}+\frac{\xi^4}{(2L+3)(2L+5)}\right].$$

In each of the regions $x_1<x_2$ and $x_2<x_1$ substitute $x_<=\xi x_>$. The integral over $x_>$ is then a gamma function, and with $\nu_n=\mu+\mu'+2n+1$,

$$R_L[x^\mu e^{-\lambda x},x^{\mu'}e^{-\lambda'x}]=Z\alpha^2m\sum_{n=0}^2\bar\omega^{2n}\,\Gamma(\nu_n)\int_0^1d\xi\,\xi^Lb_n(\xi)\left[\frac{\xi^\mu}{(\lambda\xi+\lambda')^{\nu_n}}+\frac{\xi^{\mu'}}{(\lambda'\xi+\lambda)^{\nu_n}}\right].\tag{13}$$

As $\zeta\to0$ the small components and $\bar\omega$ vanish, and the two $2p$ functions $G_\pm$ become equal. In units of $Z\alpha^2m$ the current terms then drop out, and (12) tends to $\delta_{ab}R_0-\tfrac13\Pi_{ab}R_1$. Its eigenstates are the singlet, at $R_0+\tfrac13R_1$, and the triplet, at $R_0-\tfrac13R_1$.

## Problem 7. The pair in Fe$^{24+}$

For $Z$ = 26, construct $H_0+H^{(1)}$, and find the two levels and their mixing. Determine what the average in (7) changes in the off-diagonal element.

**Solution.** Here $\zeta$ = 0.1897, and the unit of (13) is $Z\alpha^2m$ = 707.50 eV. The exchange frequencies are $\omega_-$ = 6956.02 eV and $\omega_+$ = 6977.19 eV, so the expansion parameter is $\bar\omega_+^2$ = 0.00518. The zeroth-order separation is $\Delta_{\rm fs}=E_+-E_-$ = 21.170 eV.

Equations (10)–(13) give the following contributions to $H^{(1)}_{ab}$, in eV.

| Contribution | $(-,-)$ | $(+,+)$ | $(-,+)$ |
|---|---|---|---|
| Direct, charge | 175.177 | 172.599 | 0 |
| Direct, current | -0.359 | 0.558 | -0.048 |
| Exchange, charge | -4.126 | 4.076 | 11.600 |
| Exchange, currents $A$ and $B$ | 0.519 | -0.223 | -0.818 |
| Exchange, current $X_{s+}$ | 0 | 0.158 | 0 |
| Sum | 171.211 | 177.169 | 10.734 |

The ratio $H^{(1)}_{-+}/\Delta_{\rm fs}$ is 0.51, so the pair is quasi-degenerate.

Setting all frequencies to zero would give 10.495 eV for the off-diagonal element. Using $I(\Delta_1)$ in place of the average would put the exchange term at $\omega_+$ in the element $(-,+)$ and at $\omega_-$ in the element $(+,-)$. The two elements would then differ by $M^{\rm x}_{-+}(\omega_+)-M^{\rm x}_{-+}(\omega_-)$ = 1.4 meV, and the matrix would not be Hermitian. The average (12) assigns the same value to both.

The diagonal elements of $H_0+H^{(1)}$ differ by $D=\Delta_{\rm fs}+H^{(1)}_{++}-H^{(1)}_{--}$ = 27.13 eV. The eigenvalues and the mixing angle follow from

$$\mathcal E_{\rm high,low}-E_-=\tfrac12\left(\Delta_{\rm fs}+H^{(1)}_{--}+H^{(1)}_{++}\right)\pm\tfrac12\sqrt{D^2+4\big(H^{(1)}_{-+}\big)^2},\qquad\tan2\theta=\frac{2H^{(1)}_{-+}}D.$$

The lower eigenvector of $H$ is $\cos\theta\,u_--\sin\theta\,u_+$ and the upper one is $\sin\theta\,u_-+\cos\theta\,u_+$, with $\theta$ = 19.2°. The weight of the singlet combination $c_-u_-+c_+u_+$ in the lower one is $(c_-\cos\theta-c_+\sin\theta)^2$ = 7.7 %. The lower level is therefore labelled $2\,^3P_1$ and the upper level $2\,^1P_1$.

For a point nucleus, with one-photon exchange in the Feynman gauge kept through $\omega^4$, the levels of Fe$^{24+}$ lie above $E_-$ by 167.48 eV ($2\,^3P_1$) and 202.07 eV ($2\,^1P_1$). The off-diagonal element moves each level away from the other by 3.73 eV, and their separation is 34.59 eV.